**Phase space for impact ionization across the Dirac point**

The program studies an electron of momentum $\mathbf k_1$ that becomes two electrons and a hole on an ideal Dirac cone. The mismatch $D$ is the sum of the three product momentum lengths minus $|\mathbf k_1|$, in units where $|\mathbf k_1|=\hbar v=1$. It asserts that $D$ is positive for random non-collinear products and vanishes for parallel ones, using energies from the diagonalized Dirac Hamiltonian. Four-dimensional sampling confirms the volume formula $V=\pi^2(\lambda^2-1)(5\lambda^2-1)/210$, with $\lambda=1+\eta$ and $D<\eta$, and the Gaussian-broadened phase space, each within 1%. Further assertions cover the small-angle ellipse, the effect of bending the band, the exchange logarithm and the polarizability. For a 0.3 eV electron and a 15 meV standard deviation, the output gives a phase space of 0.629 of the threshold step and an rms angle of about 18° for equal sharing. It also shows that unscreened first-order exchange would reduce this phase space to 0.025 of its ideal-cone value; screening the Coulomb interaction would make this reduction much weaker.

## Numerical verification

```python
"""
Impact ionization across the Dirac point of ideal graphene.
An electron k1 (length 1, along x) becomes electrons a and b plus a hole h,
with k1 = a + b + h; the valence electron had momentum -h.
Result under test: mismatch D = |a|+|b|+|h|-1 is never negative and is zero
only for parallel products. The momentum volume with D < eta is
  V = pi^2/210 (E^2-1)(5E^2-1), E = 1+eta,
so the density of final states jumps from 0 to 4 pi^2/105 at D = 0.
A narrow symmetric broadening therefore gives half of that jump.
Scaled units: hbar*v = 1 and |k1| = 1. Plane vectors are complex numbers.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.stats import qmc

JUMP = 4 * np.pi**2 / 105


def volume(eta):
    e = 1 + eta
    return np.pi**2 / 210 * (e**2 - 1) * (5 * e**2 - 1)


def density(e):
    return 2 * np.pi**2 / 105 * e * (5 * e**2 - 3)


def broadened_ratio(s):
    root = np.sqrt(2 * np.pi)
    return 0.5 + 6 * s / root + 3.75 * s**2 + 5 * s**3 / root


def sample(eta, log2_points):
    """Final states with D < eta, and the momentum volume per point."""
    half = 0.5 * np.sqrt((1 + eta)**2 - 1)
    u = qmc.Sobol(4, seed=7).random_base2(log2_points)
    a = -eta / 2 + (1 + eta) * u[:, 0] + 1j * half * (2 * u[:, 1] - 1)
    b = -eta / 2 + (1 + eta) * u[:, 2] + 1j * half * (2 * u[:, 3] - 1)
    h = 1 - a - b
    d = abs(a) + abs(b) + abs(h) - 1
    keep = d < eta
    cell = ((1 + eta) * 2 * half)**2 / len(u)
    return a[keep], b[keep], h[keep], d[keep], cell


def gaussian(x, s):
    return np.exp(-x**2 / (2 * s**2)) / (s * np.sqrt(2 * np.pi))


# --- Band energies and spinors from the Dirac Hamiltonian ---
def dirac(k):
    return np.linalg.eigh(np.array([[0, np.conj(k)], [k, 0]]))


def band_mismatch(a, h):
    b = 1 - a - h
    initial = dirac(1 + 0j)[0][1] + dirac(-h)[0][0]
    final = dirac(a)[0][1] + dirac(b)[0][1]
    return final - initial


rng = np.random.default_rng(3)
for _ in range(300):
    z = rng.normal(size=4)
    assert band_mismatch(z[0] + 1j * z[1], z[2] + 1j * z[3]) > 0
    share = rng.dirichlet([1, 1, 1])
    assert abs(band_mismatch(share[0] + 0j, share[1] + 0j)) < 1e-12
# collinear, but with the hole running backwards: not allowed
assert band_mismatch(0.3 + 0j, -0.2 + 0j) > 0.1
up = dirac(0.4 + 0j)[1][:, 1]
overlap_electron = abs(np.vdot(up, dirac(1 + 0j)[1][:, 1]))**2
overlap_pair = abs(np.vdot(up, dirac(-0.3 + 0j)[1][:, 0]))**2
assert abs(overlap_electron - 1) < 1e-12 and abs(overlap_pair - 1) < 1e-12


# --- Transverse ellipse at fixed longitudinal shares ---
def shell(shares, eta):
    """Area with D < eta, and rms angle of the first product at D = eta."""
    phi = (np.arange(1440) + 0.5) * 2 * np.pi / 1440
    slopes = np.array([np.cos(phi), np.sin(phi), -np.cos(phi) - np.sin(phi)])
    x = np.array(shares)[:, None]
    low, high = np.zeros(1440), np.full(1440, 3.0)
    for _ in range(60):
        r = (low + high) / 2
        too_big = np.hypot(x, r * slopes).sum(axis=0) - 1 > eta
        high = np.where(too_big, r, high)
        low = np.where(too_big, low, r)
    slope_d = (r * slopes**2 / np.hypot(x, r * slopes)).sum(axis=0)
    weight = r / slope_d
    angle = np.arctan(r * slopes[0] / shares[0])
    area = 0.5 * np.mean(r**2) * 2 * np.pi
    return area, np.sqrt(np.sum(weight * angle**2) / np.sum(weight))


test_shares, small = (0.5, 0.3, 0.2), 1e-4
area, angle = shell(test_shares, small)
assert abs(area / (2 * np.pi * small * np.sqrt(np.prod(test_shares))) - 1) < 5e-3
assert abs(angle / np.sqrt(small * (1 / 0.5 - 1)) - 1) < 5e-3

# --- Exact volume and broadened phase space against sampling ---
volume_checks = []
for eta in (0.01, 0.1, 1.0):
    *_, d, cell = sample(eta, 19)
    volume_checks.append((eta, len(d) * cell, volume(eta)))
    assert abs(len(d) * cell / volume(eta) - 1) < 0.01  # sampling error
*_, d, cell = sample(0.025, 20)
ratio_narrow = cell * gaussian(d, 0.005).sum() / JUMP
assert abs(ratio_narrow / broadened_ratio(0.005) - 1) < 0.01

# --- Worked example: rough graphene-like values ---
energy, sigma, velocity = 0.3, 0.015, 1.0e6   # eV, eV, m/s
bond, kappa, temperature = 0.142, 4.0, 300.0  # nm, none, K
hv = const.hbar * velocity / const.e * 1e9    # eV nm
k1 = energy / hv
s = sigma / energy
a, b, h, d, cell = sample(5 * s, 21)
weight = gaussian(d, s)
total = weight.sum()
ratio_sampled = cell * total / JUMP
assert abs(ratio_sampled / broadened_ratio(s) - 1) < 0.01


# --- Linearity is the cause: bend the band slightly both ways ---
def power_mismatch(p):
    return abs(a)**p + abs(b)**p + abs(h)**p - 1


assert power_mismatch(0.95).min() > 0
open_fraction = np.mean(power_mismatch(1.05) < 0)
assert open_fraction > 0.001

# --- Exchange with the filled valence band: logarithm and its effect ---
nodes, node_w = np.polynomial.legendre.leggauss(60)
p = 100 + 50 * nodes[:, None]
theta = (np.arange(720) + 0.5) * 2 * np.pi / 720
kernel = p * np.cos(theta) / np.sqrt(1 + p**2 - 2 * p * np.cos(theta))
log_part = 50 * (node_w @ kernel.mean(axis=1)) * 2 * np.pi / (4 * np.pi)
assert abs(log_part / (0.25 * np.log(3)) - 1) < 2e-3
coupling = const.e**2 / (4 * np.pi * const.epsilon_0 * kappa * const.hbar * velocity)


def exchange_band(q):
    return q * (1 - coupling / 4 * np.log(q))


d_exchange = exchange_band(abs(a)) + exchange_band(abs(b)) + exchange_band(abs(h)) - 1
exchange_factor = gaussian(d_exchange, s).sum() / total
exchange_shift = energy * (3 * exchange_band(1 / 3) - 1)
assert d_exchange.min() > 0 and exchange_factor < 1

# --- Lattice bands: trigonal warping and curvature ---
ka = k1 * bond
neighbours = np.exp(1j * (np.pi / 2 + 2 * np.pi * np.arange(3) / 3))
corner = 4 * np.pi / (3 * np.sqrt(3))


def lattice_band(vec):
    k = corner + ka * vec
    f = sum(np.exp(1j * np.real(k * np.conj(n))) for n in neighbours)
    return abs(f) * 2 / (3 * ka)


lattice_factors, lattice_shifts = [], []
directions = np.exp(1j * np.deg2rad(np.arange(0, 120, 20)))
assert abs(np.mean([lattice_band(t) for t in directions]) - 1) < 0.005
for t in directions:
    d_lat = lattice_band(a * t) + lattice_band(b * t) + lattice_band(-h * t)
    d_lat = d_lat - lattice_band(t)
    lattice_factors.append(gaussian(d_lat, s).sum() / total)
    shift = 2 * lattice_band(t / 3) + lattice_band(-t / 3) - lattice_band(t)
    lattice_shifts.append(energy * shift)

# --- Polarizability by direct quadrature over electron-hole pairs ---
g, gw = np.polynomial.legendre.leggauss(500)
u = (g + 1) / 2
radius = (u / (1 - u))[:, None]
electron = radius * np.exp(1j * theta)
hole = 1 - electron
pair_energy = abs(electron) + abs(hole)
pair_overlap = 0.5 * (1 + np.real(electron * np.conj(hole)) / abs(electron) / abs(hole))
omega_test = 0.6
integrand = pair_overlap * 2 * pair_energy / (pair_energy**2 - omega_test**2)
measure = gw / 2 / (1 - u)**2 * radius[:, 0]
chi = -4 / (4 * np.pi**2) * (measure @ integrand.mean(axis=1)) * 2 * np.pi
chi_formula = -1 / (4 * np.sqrt(1 - omega_test**2))
assert abs(chi / chi_formula - 1) < 3e-3  # kinks on the pair-energy minimum

# --- Screening and Pauli blocking, averaged over the open phase space ---
q = abs(1 - a)
omega = 1 - abs(a) + 1j * s
dielectric = 1 + np.pi * coupling / 2 * q / np.sqrt(q**2 - omega**2)
dynamic = np.sum(weight / abs(dielectric)**2) / total
static = 1 / (1 + np.pi * coupling / 2)**2
assert dynamic < static
kt = const.k * temperature / const.e
free = 1.0
for product in (a, b, h):
    free = free / (1 + np.exp(-energy * abs(product) / kt))
blocking_factor = np.sum(weight * free) / total


def lorentz_ratio(cut):
    def f(x):
        return s / np.pi / (x**2 + s**2) * density(1 + x) / JUMP
    return quad(f, 0, cut)[0]


_, exact_angle = shell((1 / 3, 1 / 3, 1 / 3), s)
print(f"electron energy: {energy:.3f} eV")
print(f"Gaussian broadening (standard deviation): {1e3*sigma:.1f} meV")
print(f"band velocity: {velocity:.2e} m/s")
print(f"hbar times velocity: {hv:.4f} eV nm")
print(f"initial wave number: {k1:.4f} 1/nm")
print(f"broadening / electron energy: {s:.4f}")
print(f"hbar / broadening: {const.hbar/const.e/sigma*1e15:.1f} fs")
print(f"spinor overlap, electron: {overlap_electron:.4f}")
print(f"spinor overlap, created pair: {overlap_pair:.4f}")
print(f"step 4 pi^2/105 (scaled units): {JUMP:.5f}")
for eta, numeric, formula in volume_checks:
    print(f"scaled volume, mismatch<{eta:.2f}: sampled {numeric:.5f}, formula {formula:.5f}")
print(f"open volume, mismatch<broadening: {volume(s)*k1**4:.3e} 1/nm^4")
print(f"rms angle, equal shares, small-angle: {np.rad2deg(np.sqrt(2*s)):.2f} degrees")
print(f"rms angle, equal shares, exact mismatch: {np.rad2deg(exact_angle):.2f} degrees")
for width in (0.0015, 0.005, 0.015, 0.03):
    x = width / energy
    print(f"width {1e3*width:.1f} meV: volume {volume(x)*k1**4:.3e} 1/nm^4, "
          f"phase space/step {broadened_ratio(x):.4f}")
print(f"phase space/step, sampled, example: {ratio_sampled:.4f}")
print(f"phase space/step, sampled, width/energy 0.005: {ratio_narrow:.4f}")
print(f"broadened phase space, example: {broadened_ratio(s)*JUMP*k1**4/energy:.4e} 1/(nm^4 eV)")
print(f"superlinear band k^1.05, share of samples below zero mismatch: {open_fraction:.4f}")
print(f"sublinear band k^0.95, least sampled mismatch (scaled): {power_mismatch(0.95).min():.5f}")
for cut in (0.5, 1.0):
    print(f"Lorentzian, half width = broadening, cutoff {1e3*cut*energy:.0f} meV: "
          f"phase space/step {lorentz_ratio(cut):.4f}")
print(f"bond length: {bond:.3f} nm")
print(f"lattice mismatch, equal shares: {1e3*min(lattice_shifts):.2f} to "
      f"{1e3*max(lattice_shifts):.2f} meV")
print(f"lattice phase-space factor: {min(lattice_factors):.3f} to {max(lattice_factors):.3f}")
print(f"surrounding dielectric constant: {kappa:.1f}")
print(f"Coulomb coupling alpha: {coupling:.4f}")
print(f"exchange mismatch, equal shares: {1e3*exchange_shift:.2f} meV")
print(f"exchange phase-space factor: {exchange_factor:.3f}")
print(f"polarizability at omega/(vq)=0.6: quadrature {chi:.5f}, formula {chi_formula:.5f} (scaled)")
print(f"static screening factor 1/eps^2: {static:.4f}")
print(f"dynamic screening factor, mean 1/|eps|^2: {dynamic:.4f}")
print(f"temperature: {temperature:.0f} K, thermal energy {1e3*kt:.2f} meV")
print(f"Pauli blocking factor: {blocking_factor:.3f}")
print("all good")
```

It prints:

```
electron energy: 0.300 eV
Gaussian broadening (standard deviation): 15.0 meV
band velocity: 1.00e+06 m/s
hbar times velocity: 0.6582 eV nm
initial wave number: 0.4558 1/nm
broadening / electron energy: 0.0500
hbar / broadening: 43.9 fs
spinor overlap, electron: 1.0000
spinor overlap, created pair: 1.0000
step 4 pi^2/105 (scaled units): 0.37598
scaled volume, mismatch<0.01: sampled 0.00387, formula 0.00387
scaled volume, mismatch<0.10: sampled 0.04987, formula 0.04984
scaled volume, mismatch<1.00: sampled 2.67982, formula 2.67889
open volume, mismatch<broadening: 9.381e-04 1/nm^4
rms angle, equal shares, small-angle: 18.12 degrees
rms angle, equal shares, exact mismatch: 17.59 degrees
width 1.5 meV: volume 8.235e-05 1/nm^4, phase space/step 0.5121
width 5.0 meV: volume 2.841e-04 1/nm^4, phase space/step 0.5409
width 15.0 meV: volume 9.381e-04 1/nm^4, phase space/step 0.6293
width 30.0 meV: volume 2.151e-03 1/nm^4, phase space/step 0.7789
phase space/step, sampled, example: 0.6293
phase space/step, sampled, width/energy 0.005: 0.5121
broadened phase space, example: 3.4036e-02 1/(nm^4 eV)
superlinear band k^1.05, share of samples below zero mismatch: 0.1035
sublinear band k^0.95, least sampled mismatch (scaled): 0.00784
Lorentzian, half width = broadening, cutoff 150 meV: phase space/step 0.7443
Lorentzian, half width = broadening, cutoff 300 meV: phase space/step 0.9002
bond length: 0.142 nm
lattice mismatch, equal shares: -4.17 to 4.45 meV
lattice phase-space factor: 0.756 to 1.255
surrounding dielectric constant: 4.0
Coulomb coupling alpha: 0.5469
exchange mismatch, equal shares: 45.06 meV
exchange phase-space factor: 0.025
polarizability at omega/(vq)=0.6: quadrature -0.31250, formula -0.31250 (scaled)
static screening factor 1/eps^2: 0.2893
dynamic screening factor, mean 1/|eps|^2: 0.1214
temperature: 300 K, thermal energy 25.85 meV
Pauli blocking factor: 0.767
all good
```
